# Why the phase time saturates and the Büttiker–Landauer time does not: test program

```python
# Hartman effect and Buettiker-Landauer time. Rydberg units: hbar=1, m=1/2, E=k^2, v=2k.
# Barrier V0 on 0<x<d, kappa^2=V0-E; psi=e^{ikx}+r e^{-ikx} (left), T e^{ik(x-d)} (right).
# Under test: phase time tau_g = d arg T/dE = tau_d + tau_i -> 1/(k kappa), with dwell time
# tau_d = int_0^d |psi|^2 dx/(2k), tau_i = -Im r/(2E) (excess probability in front / flux).
# For V0+V1 cos(wt) with V1 -> 0 and E < V0, the asymmetry of the transmitted sideband
# fluxes P+- tends to tanh(w tau_BL) as d grows at fixed w tau_BL, with
# tau_BL = d/(2 kappa). tau_a = d ln|T|/dE, tau_z = -d ln|T|/dV0.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import splu

t_unit = sc.hbar / sc.value('Rydberg constant times hc in J')
fs = t_unit * 1e15
c_light = sc.c * t_unit / sc.value('Bohr radius')
eV = sc.value('Rydberg constant times hc in eV')

def amp(E, V, d):
    k = np.sqrt(E); q = np.sqrt(V - E + 0j)
    T = 1 / (np.cosh(q*d) + 1j*(q*q - k*k)/(2*k*q)*np.sinh(q*d))
    return T, -1j*V/(2*k*q)*np.sinh(q*d)*T

def times(E, V, d):
    k = np.sqrt(E); q = np.sqrt(V - E + 0j)
    D = 4*k*k*q*q + V*V*np.sinh(q*d)**2; s = np.sinh(2*q*d)
    return (((2*q*d*k*k*(q*q - k*k) + V*V*s)/(2*k*q*D)).real,
            (k*(2*q*d*(q*q - k*k) + V*s)/(2*q*D)).real, (q*V*s/(2*k*D)).real)

def ode(E, segs):  # direct integration; segs = [(width, V(u))]; returns T, r, dwell time
    k = np.sqrt(E); y = np.array([1, 1j*k, 0], complex)
    for wd, f in reversed(segs):
        y = solve_ivp(lambda u, z: np.array([z[1], (f(u) - E)*z[0], -abs(z[0])**2], complex),
                      (wd, 0), y, method='DOP853', rtol=1e-12, atol=1e-13).y[:, -1]
    A = (y[0] + y[1]/(1j*k))/2; B = (y[0] - y[1]/(1j*k))/2
    return 1/A, B/A, y[2].real/abs(A)**2/(2*k)

rect = lambda V, d: [(d, lambda u: V)]
mirror = lambda segs: [(wd, lambda u, wd=wd, f=f: f(wd - u)) for wd, f in reversed(segs)]
def dlog_dE(E, segs, h=1e-4):
    p, m = ode(E + h, segs), ode(E - h, segs)
    return np.log(p[0]/m[0])/(2*h), np.log(p[1]/m[1])/(2*h)

def floquet(E, V, d, w, V1, N):  # coupled channels by diagonalization
    n = np.arange(-N, N + 1); kn = np.sqrt(E + n*w + 0j); off = np.full(2*N, V1/2)
    lam, U = np.linalg.eigh(np.diag(V - E - n*w) + np.diag(off, 1) + np.diag(off, -1))
    q = np.sqrt(lam + 0j); X = np.diag(np.exp(-q*d)); UQ = U*q; KU = 1j*kn[:, None]*U
    R = np.linalg.solve(UQ - KU, UQ + KU)
    e0 = (n == 0)*1.0
    A = np.linalg.solve(KU - UQ + (UQ + KU) @ X @ R @ X, 2j*kn*e0)
    B = R @ X @ A
    return U @ (X @ A + B), U @ (A + X @ B) - e0, kn.real/np.sqrt(E)

def fluxes(E, V, d, w, V1, N=2):
    Tn, rn, f = floquet(E, V, d, w, V1, N)
    return f[N+1]*abs(Tn[N+1])**2, f[N-1]*abs(Tn[N-1])**2

def first_order(E, V, d, w, V1, s):
    k = np.sqrt(E); ks = np.sqrt(E + s*w); c = s*V1/(2*w)
    T, r = amp(E, V, d); Ts, rs = amp(E + s*w, V, d)
    aL = -c*(2*k + (ks - k)*(1 + r))/(2*ks); aR = c*(k - ks)*T/(2*ks)
    return c*T + aL*Ts + aR*(1 + rs), c*(1 + r) + aL*(1 + rs) + aR*Ts

E, V0, d, w, V1 = 0.5, 0.75, 10.0, 0.1, 0.002
k, kap = np.sqrt(E), np.sqrt(V0 - E)
t_inf, tBL = 1/(k*kap), d/(2*kap)
print(f"time unit = {fs:.6f} fs; 1 Ry = {eV:.4f} eV; c = {c_light:.3f} bohr Ry/hbar")
print(f"E={E} Ry V0={V0} Ry d={d} bohr w={w} Ry V1={V1} Ry; times in hbar/Ry")
print(f"k={k:.5f} /bohr kappa={kap:.5f} /bohr kappa*d={kap*d:.3f}")

# closed forms against integration, finite differences and quadrature
for e, v, dd in [(0.5, 0.75, 10.), (0.5, 0.75, 1.5), (0.1, 0.75, 4.), (0.9, 0.75, 5.)]:
    To, ro, tdo = ode(e, rect(v, dd)); Ta, ra = amp(e, v, dd); g, dw, si = times(e, v, dd)
    lT, lr = dlog_dE(e, rect(v, dd))
    assert abs(To/Ta - 1) < 1e-8 and abs(ro - ra) < 1e-8
    assert abs(lT.imag - g) < 1e-5 and abs(lr.imag - g) < 1e-4 and abs(tdo - dw) < 1e-8
    assert abs(lT.imag - tdo + ro.imag/(2*e)) < 1e-5 and abs(si + ro.imag/(2*e)) < 1e-8
    x = np.linspace(-600, 0, 60001); ke = np.sqrt(e)
    ex = abs(np.exp(1j*ke*x) + ro*np.exp(-1j*ke*x))**2 - 1 - abs(ro)**2
    assert abs(simpson(ex*np.exp(-(x/100)**2), x=x)/(2*ke) - si) < 1e-3*max(1, abs(si))
    lV = np.log(ode(e, rect(v + 1e-4, dd))[0]/ode(e, rect(v - 1e-4, dd))[0])/2e-4
    assert abs(lV + lT + ro/(2*e)) < 1e-4 and abs(lV.imag + tdo) < 1e-5
T, r, td = ode(E, rect(V0, d)); lT, _ = dlog_dE(E, rect(V0, d)); tg, ta = lT.imag, lT.real
ti = -r.imag/(2*E)
tz = -np.log(abs(ode(E, rect(V0 + 1e-4, d))[0]/ode(E, rect(V0 - 1e-4, d))[0]))/2e-4
corr = t_inf*np.exp(-2*kap*d)*(4*kap*d*E*(kap**2 - E)/V0**2 + 2 - 16*E*kap**2/V0**2)
assert abs((tg - t_inf)/corr - 1) < 1e-2
assert abs(td - k/(kap*V0)) < 2e-3 and abs(ti - kap/(k*V0)) < 2e-3
tz_lim = tBL + 1/V0 - 1/(2*kap**2); ta_lim = tBL + 1/(2*E) - 1/(2*kap**2)
assert abs(tz - tz_lim) < 5e-3 and abs(ta - ta_lim) < 5e-3
print(f"T={T.real:.6f}{T.imag:+.6f}i |T|^2={abs(T)**2:.4e} r={r.real:.5f}{r.imag:+.5f}i")
print(f"tau_g={tg:.5f} ({tg*fs:.4f} fs) tau_d={td:.5f} tau_i={ti:.5f}")
print(f"limits: tau_g {t_inf:.5f} tau_d {k/(kap*V0):.5f} tau_i {kap/(k*V0):.5f} E/V0 {E/V0:.4f}")
print(f"tau_g-limit={tg - t_inf:.3e}, asymptotic formula {corr:.3e}")
print(f"tau_BL={tBL:.4f} ({tBL*fs:.4f} fs) tau_a={ta:.4f} (limit {ta_lim:.4f})")
print(f"tau_z={tz:.4f} (limit {tz_lim:.4f}); 1/tau_BL={1/tBL:.4f} Ry ({eV/tBL:.3f} eV)")
print(f"free time d/2k={d/(2*k):.4f}; c/(k kappa)={c_light*t_inf:.1f} bohr")
for dd in (1., 2., 5., 20., 40.):
    g, dw, si = times(E, V0, dd)
    print(f"d={dd:4.0f} bohr: tau_g={g:.4f} tau_d={dw:.4f} tau_i={si:.4f} tau_BL={dd/(2*kap):.2f}")

# asymmetric barriers
V2 = 1.0
thin = [(1.0, lambda u: 0.6 + 0.3*u), (2.0, lambda u: 1.2 - 0.1*u*u)]
thick = [(12., lambda u: V0), (12., lambda u: V2)]
for segs in (thin, thick):
    TL, rL, dL = ode(E, segs); TR, rR, dR = ode(E, mirror(segs)); lt, lr = dlog_dE(E, segs)
    assert abs(rR + np.conj(rL)*TL/np.conj(TL)) < 1e-8
    assert abs(dL - (abs(TL)**2*lt.imag + abs(rL)**2*lr.imag + rL.imag/(2*E))) < 1e-5
    assert abs(lt.imag - ((dL + dR)/2 - (rL + rR).imag/(4*E))) < 1e-5
two = (1/(k*kap) + 1/(k*np.sqrt(V2 - E)))/2; left = dL - rL.imag/(2*E)
assert abs(lt.imag - two) < 2e-3 and abs(lt.imag - left) > 0.3
print(f"two-step ({V0},{V2} Ry, 12+12 bohr): tau_T={lt.imag:.4f} limit={two:.4f} left-only={left:.4f}")

# narrow-band packet: exit peak in the time domain
sig = 0.005; eps = np.linspace(-12*sig, 12*sig, 1201)
for dd in (10., 20., 40.):
    b = np.exp(-eps**2/(4*sig**2))*amp(E + eps, V0, dd)[0]/abs(amp(E, V0, dd)[0])
    slope = lambda t: (np.conj(np.sum(b*np.exp(-1j*eps*t)))*np.sum(-1j*eps*b*np.exp(-1j*eps*t))).real
    tp = brentq(slope, -30, 30); shift = np.sum(eps*abs(b)**2)/np.sum(abs(b)**2)
    pred = 2*sig**2*dlog_dE(E, rect(V0, dd))[0].real
    assert abs(shift/pred - 1) < 0.02 and abs(tp - times(E + pred, V0, dd)[0]) < 3e-3
    print(f"sigma_E={sig} Ry d={dd:.0f} bohr: peak delay={tp:.4f} energy shift={shift:.3e} Ry")

# breakdown at fixed bandwidth
sg = 0.03; dc = kap**3/(4*sg**2); Es = np.linspace(0.2, 1.0, 80000); res = []
print(f"sigma_E={sg} Ry: d_c={dc:.2f} bohr")
for dd in (dc/2, 2*dc):
    wt = np.exp(-(Es - E)**2/(2*sg**2))*abs(amp(Es, V0, dd)[0])**2; wt /= wt.sum()
    res.append((wt[Es > V0].sum(), np.sum(wt*times(Es, V0, dd)[0])))
    print(f"  d={dd:.2f} bohr: over-barrier share={res[-1][0]:.2e} mean delay={res[-1][1]:.4g}")
assert res[0][0] < 1e-3 and abs(res[0][1]/t_inf - 1) < 0.1
assert res[1][0] > 0.9 and res[1][1] > 10*t_inf

# Crank-Nicolson propagation
h, dt, L, sx = 0.05, 0.05, 140., 20.
x = -300 + h*np.arange(11201); i0 = 6000; i1 = i0 + int(round(d/h))
box = np.zeros(x.size); box[i0:i1 + 1] = 1; box[i0] = box[i1] = 0.5
o = np.full(x.size - 1, -0.5j*dt/h**2)
lu = splu(diags([o, 1 + 0.5j*dt*(2/h**2 + V0*box), o], [-1, 0, 1], format='csc'), permc_spec='NATURAL')
psi = np.exp(-(x + L)**2/(4*sx**2) + 1j*k*x); psi /= np.sqrt(h*np.sum(abs(psi)**2))
dwell = flux = tflux = 0.0
for n in range(1, 4801):
    psi = 2*lu.solve(psi) - psi
    dwell += dt*h*np.sum(box[i0:i1 + 1]*abs(psi[i0:i1 + 1])**2)
    J = (np.conj(psi[i1])*(psi[i1 + 1] - psi[i1 - 1])).imag/h
    flux += J*dt; tflux += J*dt*n*dt
ks = np.linspace(k - 0.25, k + 0.25, 4000); p = np.exp(-2*sx**2*(ks - k)**2); p /= p.sum()
pT = p*abs(amp(ks**2, V0, d)[0])**2; g, dw, _ = times(ks**2, V0, d)
delay = tflux/flux - np.sum(pT*L/(2*ks))/pT.sum(); gm = np.sum(pT*g)/pT.sum()
assert abs(dwell/np.sum(p*dw) - 1) < 5e-3 and abs(flux/pT.sum() - 1) < 1e-2
assert abs(delay - gm) < 0.1  # grid dispersion, about 4e-4 of a flight time near 100
print(f"packet sigma_x={sx} bohr L={L} bohr: int P_barrier dt={dwell:.4f}, <tau_d>={np.sum(p*dw):.4f}")
print(f"  transmitted={flux:.4e} (<|T|^2>={pT.sum():.4e}) delay={delay:.3f} <tau_g>={gm:.3f}")

# modulated barrier
Tn, rn, f = floquet(E, V0, 3., 0.12, 0.1, 8)
assert abs(np.sum(f*(abs(Tn)**2 + abs(rn)**2)) - 1) < 1e-10
for dd, ww in [(10., 0.1), (2., 0.3), (30., 0.02)]:
    Tn, rn, f = floquet(E, V0, dd, ww, 1e-5, 2)
    assert abs(Tn[2]/amp(E, V0, dd)[0] - 1) < 1e-5
    for s in (1, -1):
        a, b = first_order(E, V0, dd, ww, 1e-5, s)
        assert abs(Tn[2 + s]/a - 1) < 1e-5 and abs(rn[2 + s]/b - 1) < 1e-5
Tn, rn, f = floquet(E, V0, d, 1e-4, 1e-7, 2)
for i in (1, 3):
    assert abs(Tn[i]/(-0.5e-7*T*(tz + 1j*td)) - 1) < 2e-3 and abs(abs(rn[i])/(0.5e-7*td) - 1) < 2e-3
print(f"adiabatic: 2|T1/T|/V1={abs(Tn[3]/T)/0.5e-7:.3f} (|tau_z+i tau_d|={np.hypot(tz, td):.3f})"
      f" 2|r1|/V1={abs(rn[3])/0.5e-7:.4f}")
nxt = lambda xx: xx*(1/E - 1/kap**2) + xx**2/np.tanh(xx/2)/(2*kap**2)
def scaled_excess(xx, dd):
    tb = dd/(2*kap); Pp, Pm = fluxes(E, V0, dd, xx/tb, 1e-5*xx/tb)
    return (np.log(Pp/Pm) - 2*xx)*tb
for xx in (0.5, 1., 2.):
    rich = 2*scaled_excess(xx, 400.) - scaled_excess(xx, 200.)
    assert abs(rich - nxt(xx)) < 0.02
    print(f"x={xx}: tau_BL*(ln(P+/P-)-2x) extrapolated={rich:.4f} formula={nxt(xx):.4f}")
for xx in (0.5, 1., 2., 3.):
    ww = xx*2*kap/400; Pp, Pm = fluxes(E, V0, 400., ww, 1e-5*ww); P0 = abs(amp(E, V0, 400.)[0])**2
    assert abs(Pp/P0/(0.5e-5*np.expm1(xx))**2 - 1) < 0.06
    assert abs(Pm/P0/(0.5e-5*np.expm1(-xx))**2 - 1) < 0.06
asym = lambda P: (P[0] - P[1])/(P[0] + P[1])
for dd in (10., 20., 40., 80.):
    tb = dd/(2*kap)
    xc = brentq(lambda y: asym(fluxes(E, V0, dd, y/tb, 1e-5*y/tb)) - np.tanh(1), 0.3, 1.2)
    assert abs(xc - 1) < 2.5/tb
    print(f"d={dd:.0f} bohr: w_c={xc/tb:.5f} Ry w_c*tau_BL={xc:.4f} w_c*tau_g={xc/tb*times(E, V0, dd)[0]:.4f}")
ra, rb = (floquet(E, V0, dd, 0.05, 1e-5, 2)[1] for dd in (20., 40.))
A20, A40 = (asym(fluxes(E, V0, dd, 0.05, 1e-5)) for dd in (20., 40.))
assert abs(ra[1]/rb[1] - 1) < 1e-5 and abs(ra[3]/rb[3] - 1) < 1e-5 and A40 - A20 > 0.1
for dd, rr, AA in ((20, ra, A20), (40, rb, A40)):
    print(f"w=0.05 Ry d={dd} bohr: 2|r+|/V1={abs(rr[3])/5e-6:.5f} 2|r-|/V1={abs(rr[1])/5e-6:.5f} T asym={AA:.4f}")
Pp, Pm = fluxes(E, V0, d, w, V1, 4); P0 = abs(T)**2; xx = w*tBL
assert abs(fluxes(E, V0, d, w, V1, 6)[0]/Pp - 1) < 1e-8
for s, P in ((1, Pp), (-1, Pm)):
    a = first_order(E, V0, d, w, V1, s)[0]; kk = np.sqrt(E + s*w); qq = np.sqrt(V0 - E - s*w)
    P1 = kk/k*abs(a)**2
    assert abs(P1/P - 1) < 5e-3
    print(f"n={s:+d}: k={kk:.5f} kappa={qq:.5f} /bohr (kappa-kappa_n)d={(kap - qq)*d:.4f}"
          f" |T(E+nw)/T|={abs(amp(E + s*w, V0, d)[0]/T):.4f}")
    print(f"  P/|T|^2: channels {P/P0:.4e} first order {P1/P0:.4e} BL {(V1/(2*w)*np.expm1(s*xx))**2:.4e}")
print(f"x={xx:.3f} asymmetry: channels {asym((Pp, Pm)):.4f} tanh x {np.tanh(xx):.4f}"
      f" next order {np.tanh(xx + nxt(xx)/(2*tBL)):.4f} tanh(w tau_g) {np.tanh(w*tg):.4f}")
assert abs(asym((Pp, Pm)) - np.tanh(xx)) < 0.1 and abs(asym((Pp, Pm)) - np.tanh(w*tg)) > 0.4
print("all assertions hold")
```

Output:

```
time unit = 0.048378 fs; 1 Ry = 13.6057 eV; c = 274.072 bohr Ry/hbar
E=0.5 Ry V0=0.75 Ry d=10.0 bohr w=0.1 Ry V1=0.002 Ry; times in hbar/Ry
k=0.70711 /bohr kappa=0.50000 /bohr kappa*d=5.000
T=0.011978+0.004235i |T|^2=1.6141e-04 r=0.33328-0.94274i
tau_g=2.82766 (0.1368 fs) tau_d=1.88491 tau_i=0.94274
limits: tau_g 2.82843 tau_d 1.88562 tau_i 0.94281 E/V0 0.6667
tau_g-limit=-7.704e-04, asymptotic formula -7.705e-04
tau_BL=10.0000 (0.4838 fs) tau_a=8.9995 (limit 9.0000)
tau_z=9.3327 (limit 9.3333); 1/tau_BL=0.1000 Ry (1.361 eV)
free time d/2k=7.0711; c/(k kappa)=775.2 bohr
d=   1 bohr: tau_g=1.1614 tau_d=0.6840 tau_i=0.4774 tau_BL=1.00
d=   2 bohr: tau_g=1.9827 tau_d=1.2295 tau_i=0.7532 tau_BL=2.00
d=   5 bohr: tau_g=2.7569 tau_d=1.8240 tau_i=0.9329 tau_BL=5.00
d=  20 bohr: tau_g=2.8284 tau_d=1.8856 tau_i=0.9428 tau_BL=20.00
d=  40 bohr: tau_g=2.8284 tau_d=1.8856 tau_i=0.9428 tau_BL=40.00
two-step (0.75,1.0 Ry, 12+12 bohr): tau_T=2.4142 limit=2.4142 left-only=2.8284
sigma_E=0.005 Ry d=10 bohr: peak delay=2.8297 energy shift=4.502e-04 Ry
sigma_E=0.005 Ry d=20 bohr: peak delay=2.8319 energy shift=9.515e-04 Ry
sigma_E=0.005 Ry d=40 bohr: peak delay=2.8348 energy shift=1.957e-03 Ry
sigma_E=0.03 Ry: d_c=34.72 bohr
  d=17.36 bohr: over-barrier share=6.41e-12 mean delay=2.954
  d=69.44 bohr: over-barrier share=9.97e-01 mean delay=2505
packet sigma_x=20.0 bohr L=140.0 bohr: int P_barrier dt=1.9074, <tau_d>=1.9069
  transmitted=2.0532e-04 (<|T|^2>=2.0542e-04) delay=2.975 <tau_g>=2.936
adiabatic: 2|T1/T|/V1=9.526 (|tau_z+i tau_d|=9.521) 2|r1|/V1=1.8850
x=0.5: tau_BL*(ln(P+/P-)-2x) extrapolated=1.0415 formula=1.0415
x=1.0: tau_BL*(ln(P+/P-)-2x) extrapolated=2.3280 formula=2.3279
x=2.0: tau_BL*(ln(P+/P-)-2x) extrapolated=6.5041 formula=6.5043
d=10 bohr: w_c=0.09473 Ry w_c*tau_BL=0.9473 w_c*tau_g=0.2679
d=20 bohr: w_c=0.04792 Ry w_c*tau_BL=0.9585 w_c*tau_g=0.1355
d=40 bohr: w_c=0.02438 Ry w_c*tau_BL=0.9752 w_c*tau_g=0.0690
d=80 bohr: w_c=0.01233 Ry w_c*tau_BL=0.9865 w_c*tau_g=0.0349
w=0.05 Ry d=20 bohr: 2|r+|/V1=1.99070 2|r-|/V1=1.79973 T asym=0.7796
w=0.05 Ry d=40 bohr: 2|r+|/V1=1.99070 2|r-|/V1=1.79973 T asym=0.9692
n=+1: k=0.77460 kappa=0.38730 /bohr (kappa-kappa_n)d=1.1270 |T(E+nw)/T|=2.6187
  P/|T|^2: channels 2.9832e-04 first order 2.9826e-04 BL 2.9525e-04
n=-1: k=0.63246 kappa=0.59161 /bohr (kappa-kappa_n)d=-0.9161 |T(E+nw)/T|=0.4234
  P/|T|^2: channels 3.5947e-05 first order 3.5942e-05 BL 3.9958e-05
x=1.000 asymmetry: channels 0.7849 tanh x 0.7616 next order 0.8063 tanh(w tau_g) 0.2755
all assertions hold
```
